# The Cahill–Pohl minimum thermal conductivity, evaluated for silica glass: a program that tests the result

```python
"""
Minimum thermal conductivity of a Debye solid whose modes live half a period.

Result under test, with i running over one longitudinal and two transverse branches:
  kappa(T) = (pi/6)^(1/3) k n^(2/3) sum_i v_i (T/Theta_i)^2 J(Theta_i/T)
  J(y)     = integral from 0 to y of x^3 e^x/(e^x - 1)^2 dx
  Theta_i  = (hbar v_i/k) (6 pi^2 n)^(1/3)
High-temperature limit: (1/2)(pi/6)^(1/3) k n^(2/3) (v_l + 2 v_t).
Symbols: n atoms per volume, v_i sound speeds, k Boltzmann constant,
tau = pi/omega relaxation time, q wavevector. SI units unless a name says otherwise.
The independent road is an explicit sum over wavevectors of a periodic box.
"""
import itertools
import numpy as np
from scipy.constants import k as kB, hbar, N_A
from scipy.integrate import quad
from scipy.special import zeta

# ---------- inputs for silica glass (rough measured sizes) ----------
density = 2200.0                      # kg/m^3
v_long, v_trans = 6000.0, 3800.0      # m/s
molar_mass = (28.085 + 2 * 15.999) * 1e-3   # kg/mol of SiO2
kappa_measured_rough = 1.4            # W/(m K), room temperature, comparison only


# ---------- derived formulas ----------
def atom_density(rho):
    return 3 * rho * N_A / molar_mass


def debye_temperature(speed, n):
    return hbar * speed / kB * (6 * np.pi**2 * n) ** (1 / 3)


def J(y):
    def integrand(x):
        return x * (0.5 * x / np.sinh(0.5 * x)) ** 2
    return quad(integrand, 0, y, epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def kappa_branch(T, speed, n):
    y = debye_temperature(speed, n) / T
    return (np.pi / 6) ** (1 / 3) * kB * n ** (2 / 3) * speed * J(y) / y**2


def kappa_total(T, vl, vt, n):
    return kappa_branch(T, vl, n) + 2 * kappa_branch(T, vt, n)


n = atom_density(density)
prefactor = 0.5 * (np.pi / 6) ** (1 / 3)
kappa_limit = prefactor * kB * n ** (2 / 3) * (v_long + 2 * v_trans)
q_cut = (6 * np.pi**2 * n) ** (1 / 3)

# ---------- test: explicit mode sum in a periodic box ----------
# The N lowest wavevectors are kept for N atoms; the half-step offset of the
# grid (twisted boundary conditions) avoids the point q = 0.
N_modes = 200000
volume = N_modes / n
axis = np.arange(-40, 40) + 0.5
gx, gy, gz = np.meshgrid(axis, axis, axis, indexing="ij")
radius_sq = (gx**2 + gy**2 + gz**2).ravel()
lowest = np.argsort(radius_sq, kind="stable")[:N_modes]
step = 2 * np.pi / volume ** (1 / 3)
q_abs = step * np.sqrt(radius_sq[lowest])
q_x = step * gx.ravel()[lowest]
assert np.sqrt(radius_sq[lowest]).max() < 39.5    # sphere lies inside the grid
assert abs(q_abs.max() / q_cut - 1) < 3e-3


def mode_contributions(T, speed):
    omega = speed * q_abs

    def bose_energy(temp):
        return hbar * omega / np.expm1(hbar * omega / (kB * temp))

    dT = 1e-3 * T
    heat_capacity = (bose_energy(T + dT) - bose_energy(T - dT)) / (2 * dT)
    velocity_x = speed * q_x / q_abs
    return heat_capacity * velocity_x**2 * (np.pi / omega) / volume


def kappa_sum(T):
    return (mode_contributions(T, v_long).sum()
            + 2 * mode_contributions(T, v_trans).sum())


# tolerance: finite box, a few parts per thousand
worst_sum_error = 0.0
for T in (100.0, 300.0, 1000.0):
    error = abs(kappa_sum(T) / kappa_total(T, v_long, v_trans, n) - 1)
    worst_sum_error = max(worst_sum_error, error)
assert worst_sum_error < 3e-3

T_hot = 3e4
prefactor_sum = kappa_sum(T_hot) / (kB * n ** (2 / 3) * (v_long + 2 * v_trans))
assert abs(prefactor_sum / prefactor - 1) < 3e-3
hot = mode_contributions(T_hot, v_long)
share_upper = hot[q_abs > 0.5 * q_cut].sum() / hot.sum()
assert abs(share_upper - 0.75) < 5e-3

# ---------- test: diffusivity of random flights, speed 1 and mean time 1 ----------
rng = np.random.default_rng(7)
walkers, flights = 40000, 100


def flight_diffusivity(exponential):
    position = np.zeros((walkers, 3))
    for _ in range(flights):
        direction = rng.normal(size=(walkers, 3))
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        times = rng.exponential(size=walkers) if exponential else np.ones(walkers)
        position += direction * times[:, None]
    return (position**2).sum(axis=1).mean() / (6 * flights)


D_exponential = flight_diffusivity(True)
D_fixed = flight_diffusivity(False)
# tolerance: statistical error is about 0.4 percent
assert abs(D_exponential * 3 - 1) < 0.02
assert abs(D_fixed * 6 - 1) < 0.02


# ---------- test: limiting expansions against quadrature ----------
def series_ratio(y):
    return 1 - y**2 / 24 + y**4 / 720


assert abs(2 * J(0.5) / 0.5**2 - series_ratio(0.5)) < 1e-6
low_T_coefficient = (zeta(3) * kB**3 / (np.pi * hbar**2)
                     * (1 / v_long + 2 / v_trans))
kappa_5K = kappa_total(5.0, v_long, v_trans, n)
assert abs(kappa_5K / (low_T_coefficient * 25) - 1) < 1e-7

# ---------- worked example ----------
T_room = 300.0
theta_l, theta_t = debye_temperature(v_long, n), debye_temperature(v_trans, n)
y_l, y_t = theta_l / T_room, theta_t / T_room
k_l, k_t = kappa_branch(T_room, v_long, n), kappa_branch(T_room, v_trans, n)
kappa_room = k_l + 2 * k_t
kappa_series = prefactor * kB * n ** (2 / 3) * (
    v_long * series_ratio(y_l) + 2 * v_trans * series_ratio(y_t))
corners = [kappa_total(T_room, v_long + a, v_trans + b, atom_density(density + c))
           for a, b, c in itertools.product((-50, 50), repeat=3)]
kappa_units = prefactor * kB * (n / 3) ** (2 / 3) * (v_long + 2 * v_trans)

print(f"density (rough input): {density/1000:.1f} g/cm^3")
print(f"v_l (rough input): {v_long/1000:.1f} km/s")
print(f"v_t (rough input): {v_trans/1000:.1f} km/s")
print(f"molar mass of SiO2: {molar_mass*1e3:.3f} g/mol")
print(f"atom density n: {n:.4e} m^-3")
print(f"n^(2/3): {n**(2/3):.4e} m^-2")
print(f"k n^(2/3): {kB*n**(2/3):.4e} J/(K m^2)")
print(f"v_l + 2 v_t: {(v_long+2*v_trans)/1000:.1f} km/s")
print(f"cutoff wavevector: {q_cut*1e-10:.4f} 1/angstrom")
print(f"cutoff frequency, longitudinal: {v_long*q_cut/2/np.pi*1e-12:.2f} THz")
print(f"cutoff frequency, transverse: {v_trans*q_cut/2/np.pi*1e-12:.2f} THz")
print(f"Theta_l: {theta_l:.1f} K")
print(f"Theta_t: {theta_t:.1f} K")
print(f"half period at cutoff, longitudinal: {np.pi/(v_long*q_cut)*1e15:.1f} fs")
print(f"half period at cutoff, transverse: {np.pi/(v_trans*q_cut)*1e15:.1f} fs")
print(f"shortest mean free path: {np.pi/q_cut*1e10:.3f} angstrom")
print(f"atomic spacing n^(-1/3): {n**(-1/3)*1e10:.3f} angstrom")
print(f"diffusivity at cutoff, longitudinal: {np.pi*v_long/(3*q_cut)*1e6:.3f} mm^2/s")
print(f"diffusivity at cutoff, transverse: {np.pi*v_trans/(3*q_cut)*1e6:.3f} mm^2/s")
print(f"(pi/6)^(1/3): {2*prefactor:.5f}")
print(f"high-T prefactor, formula: {prefactor:.5f}")
print(f"high-T prefactor, mode sum: {prefactor_sum:.5f}")
print(f"share of high-T kappa above half cutoff, mode sum: {share_upper:.4f}")
print(f"largest relative error formula vs mode sum: {worst_sum_error:.1e}")
print(f"D/(v^2 tau), exponential flight times: {D_exponential:.4f}")
print(f"D/(v^2 tau), fixed flight times: {D_fixed:.4f}")
print(f"Theta_l/T at 300 K: {y_l:.4f}")
print(f"Theta_t/T at 300 K: {y_t:.4f}")
print(f"J(Theta_l/T) at 300 K: {J(y_l):.4f}")
print(f"J(Theta_t/T) at 300 K: {J(y_t):.4f}")
print(f"kappa at 300 K, longitudinal branch: {k_l:.4f} W/(m K)")
print(f"kappa at 300 K, each transverse branch: {k_t:.4f} W/(m K)")
print(f"kappa at 300 K, total: {kappa_room:.4f} W/(m K)")
print(f"kappa at 300 K, series to fourth order: {kappa_series:.4f} W/(m K)")
print(f"kappa at 300 K, lowest with rounded inputs: {min(corners):.3f} W/(m K)")
print(f"kappa at 300 K, highest with rounded inputs: {max(corners):.3f} W/(m K)")
print(f"kappa, high-T limit: {kappa_limit:.4f} W/(m K)")
print(f"high-T limit if SiO2 units are counted: {kappa_units:.4f} W/(m K)")
for T in (10.0, 30.0, 100.0, 300.0, 600.0, 1000.0):
    value = kappa_total(T, v_long, v_trans, n)
    print(f"T = {T:.0f} K: kappa {value:.5f} W/(m K), "
          f"fraction of limit {value/kappa_limit:.4f}")
print(f"low-T coefficient kappa/T^2: {low_T_coefficient:.4e} W/(m K^3)")
print(f"T^2 law at 30 K: {low_T_coefficient*900:.5f} W/(m K)")
print(f"measured kappa (rough input): {kappa_measured_rough:.1f} W/(m K)")
print(f"estimate / rough measured: {kappa_room/kappa_measured_rough:.2f}")
print(f"lifetime needed to match: {0.5*kappa_measured_rough/kappa_room:.2f} periods")
print("PASS")
```

It prints:

```
density (rough input): 2.2 g/cm^3
v_l (rough input): 6.0 km/s
v_t (rough input): 3.8 km/s
molar mass of SiO2: 60.083 g/mol
atom density n: 6.6152e+28 m^-3
n^(2/3): 1.6357e+19 m^-2
k n^(2/3): 2.2583e-04 J/(K m^2)
v_l + 2 v_t: 13.6 km/s
cutoff wavevector: 1.5764 1/angstrom
cutoff frequency, longitudinal: 15.05 THz
cutoff frequency, transverse: 9.53 THz
Theta_l: 722.5 K
Theta_t: 457.6 K
half period at cutoff, longitudinal: 33.2 fs
half period at cutoff, transverse: 52.4 fs
shortest mean free path: 1.993 angstrom
atomic spacing n^(-1/3): 2.473 angstrom
diffusivity at cutoff, longitudinal: 0.399 mm^2/s
diffusivity at cutoff, transverse: 0.252 mm^2/s
(pi/6)^(1/3): 0.80600
high-T prefactor, formula: 0.40300
high-T prefactor, mode sum: 0.40304
share of high-T kappa above half cutoff, mode sum: 0.7497
largest relative error formula vs mode sum: 1.7e-04
D/(v^2 tau), exponential flight times: 0.3356
D/(v^2 tau), fixed flight times: 0.1668
Theta_l/T at 300 K: 2.4082
Theta_t/T at 300 K: 1.5252
J(Theta_l/T) at 300 K: 2.3143
J(Theta_t/T) at 300 K: 1.0585
kappa at 300 K, longitudinal branch: 0.4358 W/(m K)
kappa at 300 K, each transverse branch: 0.3147 W/(m K)
kappa at 300 K, total: 1.0653 W/(m K)
kappa at 300 K, series to fourth order: 1.0694 W/(m K)
kappa at 300 K, lowest with rounded inputs: 1.043 W/(m K)
kappa at 300 K, highest with rounded inputs: 1.088 W/(m K)
kappa, high-T limit: 1.2377 W/(m K)
high-T limit if SiO2 units are counted: 0.5950 W/(m K)
T = 10 K: kappa 0.00627 W/(m K), fraction of limit 0.0051
T = 30 K: kappa 0.05647 W/(m K), fraction of limit 0.0456
T = 100 K: kappa 0.48691 W/(m K), fraction of limit 0.3934
T = 300 K: kappa 1.06531 W/(m K), fraction of limit 0.8607
T = 600 K: kappa 1.18982 W/(m K), fraction of limit 0.9613
T = 1000 K: kappa 1.22005 W/(m K), fraction of limit 0.9857
low-T coefficient kappa/T^2: 6.2747e-05 W/(m K^3)
T^2 law at 30 K: 0.05647 W/(m K)
measured kappa (rough input): 1.4 W/(m K)
estimate / rough measured: 0.76
lifetime needed to match: 0.66 periods
PASS
```
